Statistical error and figure of merit of a spin polarimeter

A scattering polarimeter converts the polarization of an electron beam into a difference between two count rates. This appendix derives the size of that difference, its counting error, the figure of merit that fixes the measuring time, and the combination of four counts that removes unequal detector efficiencies. The illustration concerns diffuse scattering from a gold target.

1. Premises and conventions

The beam travels along +z and strikes a non-magnetic target at normal incidence. Two detectors stand in the xz plane at equal polar angles, the left one (L) at x > 0 and the right one (R) at x < 0. With k the incident direction and k_L the direction towards the left detector, the normal of the scattering plane is

n = k × k_L / |k × k_L| = +y.

The spin state of the beam is the density matrix

ρ = ½(1 + P·σ), |P| ≤ 1,

where σ = (σx, σy, σz) are the Pauli matrices. The polarization P = Tr(ρσ) is thus the mean spin in units of ħ/2. "Spin up" means spin, not magnetic moment, along +n. The component P·n is written P from here on wherever no vector is meant.

The further premises are these.

(a) The spatial state of the beam does not depend on the spin.
(b) Averaged over the illuminated area, the beam profile, the target and the pair of detectors are symmetric under reflection in the xz plane and in the yz plane. The interactions in the target conserve parity, and no magnetic field acts there.
(c) The electrons are scattered and detected independently of each other, and each gives at most one count.
(d) There is no background and no dead time.
(e) Up to Section 6 the two detectors have equal efficiency.

Nothing is assumed about the number of collisions inside the target, so the derivation covers diffuse scattering.

2. Detection probabilities

The probability of any measurement outcome is linear in the density matrix. After a sum over all final states that trigger the left detector, the probability that an incident electron is counted there has the form

p_L = Tr(ρ D_L), D_L = a + b·σ,

with a real number a and a real vector b, since every Hermitian 2 × 2 matrix can be written in this way. From Tr σi = 0 and Tr(σi σj) = 2δij it follows that

p_L = a + b·P.

The two reflections restrict b. A reflection in a plane with unit normal u is an inversion followed by a rotation through π about u. Inversion leaves the spin unchanged, and the rotation acts on it as exp(−iπ u·σ/2) = −i u·σ. A reflection therefore replaces D by (u·σ) D (u·σ).

Reflection in the xz plane has u = y and leaves the left detector in place. Since σy anticommutes with σx and σz,

σy D_L σy = a − bx σx + by σy − bz σz.

Symmetry requires this to equal D_L, hence bx = bz = 0: the left detector responds to the component of P along n and to no other.

Reflection in the yz plane has u = x and exchanges the detectors. Therefore

D_R = σx (a + by σy) σx = a − by σy.

Define r = 2a and S = by/a, for a > 0. Then

p_L = (r/2)(1 + S P), p_R = (r/2)(1 − S P). (1)

The sum p_L + p_R = r does not depend on P. It is the fraction of incident electrons that is counted in the two detectors together, r = I/I0, where I0 is the incident intensity and I the detected one. The number S is the effective Sherman function of the polarimeter. It is positive if electrons with spin up go preferentially to the left. The eigenvalues of D_L are (r/2)(1 ± S). They are probabilities and cannot be negative, so |S| ≤ 1.

3. Asymmetry and spin-resolved spectra

Let N_L and N_R be the counts and N = N_L + N_R their sum. The measured asymmetry is

A_m = (N_L − N_R)/(N_L + N_R).

Replacing the counts by their expectation values, which are proportional to p_L and p_R, gives

A = (p_L − p_R)/(p_L + p_R) = S P·n. (2)

For S ≠ 0 the polarization is estimated by P_m = A_m/S.

The spin spectra follow from the density matrix. The projector on spin up is ½(1 + σy), and its expectation value is (1 + P)/2. The projector on spin down gives (1 − P)/2. An intensity I summed over spin therefore divides into

I↑ = I(1 + P)/2, I↓ = I(1 − P)/2. (3)

These add to I, and their difference divided by their sum is P.

4. Counting error of the polarization

Consider a measurement with N ≥ 1 detected electrons. Given that an electron was detected, the probability that it was found on the left is

q = p_L/(p_L + p_R) = (1 + S P)/2.

By premise (c) the N decisions between left and right are independent. N_L is then a sum of N independent variables, each equal to 1 with probability q and to 0 otherwise. Each has mean q and variance q − q² = q(1 − q). For the sum,

⟨N_L⟩ = Nq, Var N_L = Nq(1 − q).

Because N_R = N − N_L, the asymmetry is A_m = 2N_L/N − 1. Its mean is 2q − 1 = S P, so P_m is an unbiased estimate. Its variance is

Var A_m = (4/N²) Nq(1 − q) = (1 − S²P²)/N,

where 4q(1 − q) = (1 + SP)(1 − SP) was used. Division by S² gives the standard error of the polarization for a known S:

δP = √[(1 − S²P²)/(N S²)]. (4)

No expansion in 1/N entered.

The same two counts cannot yield a smaller error without bias. The part of the log-likelihood that depends on P is N_L ln q + N_R ln(1 − q). With dq/dP = S/2, its derivative is

(S/2)[N_L/q − N_R/(1 − q)] = (S/2)(N_L − Nq)/[q(1 − q)].

The mean square of this derivative is the Fisher information

J = (S²/4) N/[q(1 − q)] = N S²/(1 − S²P²).

For |SP| < 1 the Cramér–Rao theorem states that an unbiased estimate of P at given N has a variance of at least 1/J. This equals the square of (4), so P_m attains the bound.

5. Figure of merit

If N0 electrons enter the polarimeter, the mean number of counts is rN0. For planning, N in (4) is set to this mean:

δP = √[(1 − S²P²)/(N0 F)], F = S² r = S² I/I0. (5)

F is the figure of merit. Since 0 ≤ P² ≤ 1, equation (5) implies, for |S| < 1,

√(1 − S²) ≤ δP √(N0 F) ≤ 1.

The short form

δP ≈ 1/√(N0 F) (6)

is therefore an upper bound on (5). It exceeds (5) at most by the factor 1/√(1 − S²), and it becomes equal to (5) at P = 0. To reach a prescribed δP, the short form requires

N0 = 1/(F δP²) (7)

incident electrons. At fixed incident rate the measuring time is inversely proportional to F.

The figure of merit also decides which scattered electrons to accept. Diffusely scattered electrons can be sorted into classes by angle and energy. Suppose that the accepted classes together have yield r and Sherman function S > 0, and that a further class with yield x > 0 and Sherman function s is added to the same two counters. The probabilities (1) add, so the yields add and so do the products of yield and Sherman function. The new figure of merit is F′ = (rS + xs)²/(r + x), and

F′ − F = x[rS(2s − S) + x s²]/(r + x). (8)

If s ≥ S/2, the right-hand side is positive and the added class improves the polarimeter, even where s is smaller than S. If s < S/2, the first term in the bracket is negative, and a sufficiently small addition lowers F.

The error of a spin spectrum follows in the same manner. Let the number of incident electrons be Poisson distributed. Random assignment of the electrons to left, right and undetected then makes N_L and N_R independent Poisson variables, each with a variance equal to its mean. Equation (3), with I = N_L + N_R and P_m = A_m/S, gives the estimates

I↑,↓ = ½[(1 ± 1/S)N_L + (1 ∓ 1/S)N_R].

Let N̄ be the mean total count. Inserting the means N̄(1 ± SP)/2 into the sum of variances yields

Var I↑,↓ = ¼N̄[(1 ± 1/S)²(1 + SP)/2 + (1 ∓ 1/S)²(1 − SP)/2]
= ¼N̄(1 + 1/S² ± 2P). (9)

For S = 1 this reduces to N̄(1 ± P)/2, the Poisson variance of a directly counted spin channel. For |S| < 1 the variance is larger by ¼N̄(1/S² − 1), which is the same amount in both channels.

6. Unequal detectors and reversal of the polarization

Premise (e) is now dropped. Let the detectors have efficiencies η_L and η_R that are independent of spin and count rate, and define

ε = (η_L − η_R)/(η_L + η_R).

The mean counts are then proportional to (1 + ε)(1 + A) on the left and (1 − ε)(1 − A) on the right, with A = SP. A single exposure gives the apparent asymmetry

A_app = (A + ε)/(1 + εA). (10)

An unpolarized beam would show the false polarization ε/S.

A second exposure with the opposite polarization removes this error. Denote the exposures with P and −P by + and −. The efficiencies are the same in both, while the numbers of incident electrons may differ; they enter through factors K+ and K−. The mean counts are

L+ = K+ η_L (1 + A), R+ = K+ η_R (1 − A),
L− = K− η_L (1 − A), R− = K− η_R (1 + A).

Each efficiency and each exposure factor occurs once in the numerator and once in the denominator of

X = √[L+ R−/(R+ L−)] = (1 + A)/(1 − A). (11)

The positive root is the right one because |A| < 1. Solving for A gives

P = (1/S)(X − 1)/(X + 1). (12)

Two other pairings of the same counts yield the instrumental quantities:

√[L+ L−/(R+ R−)] = η_L/η_R, √[L+ R+/(L− R−)] = K+/K−. (13)

7. Error of the reversal method

Let the four counts be independent Poisson variables, large enough for first-order error propagation. A count with mean m has variance m, so its logarithm has variance 1/m. From

ln X = ½(ln L+ + ln R− − ln R+ − ln L−)

one obtains

Var ln X = ¼(1/L+ + 1/R+ + 1/L− + 1/R−).

Equation (12) is equivalent to A = tanh(½ ln X), so dA/d ln X = ½(1 − A²). Hence

δP = [(1 − A²)/(4|S|)] √(1/L+ + 1/R+ + 1/L− + 1/R−). (14)

For equal exposures write the mean counts as M(1 ± ε)(1 ± A), with the signs that belong to each detector and exposure. Their sum is N = 4M. The sum of reciprocals factorizes:

(1/M)[1/(1 + ε) + 1/(1 − ε)][1/(1 + A) + 1/(1 − A)] = 4/[M(1 − ε²)(1 − A²)] = 16/[N(1 − ε²)(1 − A²)].

Insertion into (14) gives

δP = √{(1 − S²P²)/[N S²(1 − ε²)]}. (15)

For equal efficiencies this is (4) with N the total of both exposures, so splitting the measurement costs no statistical precision to this order. Unequal efficiencies replace F by F(1 − ε²), where r in F is the counted fraction N/N0 of all incident electrons.

8. Illustration: diffuse scattering from gold at 150 eV

Take a model polarimeter with a polycrystalline gold target, hit by electrons of 150 eV. The electrons are photoelectrons from the magnetic electrode of a model memory stack. Reversing its magnetization is taken to reverse P. The effective Sherman function is assumed to be S = 0.11; the results below are those of the model.

The incident rate is 2 × 10⁶ electrons per second, a current of 0.320 pA. Each magnetization direction is measured for 100 s, so that N0 = 4.00 × 10⁸ electrons enter in total. The made-up readings are

L+ = 1088000, R+ = 915700,
L− = 1007300, R− = 989100.

Single exposures. Dividing the apparent asymmetry by S gives a polarization of 0.782 in the first exposure and 0.0829 in the second. The two values have the same sign although P was reversed, which reveals an instrumental asymmetry.

Reversal method. Equation (11) gives X = 1.0801, so that A = 0.0385 and, by (12),

P = 0.3502.

From (13) the efficiency ratio is η_L/η_R = 1.100, or ε = 0.0476. The false polarization of an unpolarized beam would be ε/S = 0.433, which is larger than the polarization itself.

Statistical error. The readings add up to N = 4.0001 × 10⁶, so the counted fraction is I/I0 = 0.0100. The figure of merit is

F = S² I/I0 = 1.21 × 10⁻⁴.

The error from the four counts, equation (14), is δP = 0.004547. The short form (6) gives 0.004545. Their ratio is 1.00039; it exceeds 1 because here the efficiency mismatch ε raises the error more than the asymmetry A lowers it.

Spin fractions. By (3), the fractions of spin-up and spin-down electrons in the first exposure are 0.6751 and 0.3249, each with a standard error of δP/2 = 0.0023.

Measuring time. For a target error of 0.01, equation (7) requires 8.26 × 10⁷ incident electrons, or 41.3 s for both magnetization directions together. An ideal polarimeter with |S| = 1 and r = 1 has F = 1. For an unpolarized beam the model polarimeter thus needs 1/F = 8260 times as many incident electrons as the ideal one for the same error.

The model polarimeter therefore yields P = 0.3502 ± 0.0045, where the uncertainty is the standard error from counting at the assumed S.